# Continuum absorption at the edge of an ideal two-dimensional exciton: verification in Python

```python
# Result under test: for a 2D electron-hole pair with attraction -e^2/(4 pi eps0 eps_r r),
# continuum absorption / free-pair absorption = S(E) = 2/(1+exp(-2 pi sqrt(Ry/E))),
# which tends to exactly 2 as E -> 0+.
# E: photon energy minus gap; a: Bohr length; Ry = hbar^2/(2 mu a^2); mu: reduced mass.
# Scaled quantities use a for length and Ry for energy, so H = -Laplacian - 2/r.
# Line strengths are energy integrals of absorption divided by the free step height.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import eval_laguerre, j0

hbar, q_e, m0, eps0, c = const.hbar, const.e, const.m_e, const.epsilon_0, const.c
meV = 1e-3 * q_e

# Rough values in the regime of a GaAs quantum well
mass_ratio, eps_r, index, gap_eV = 0.06, 13.0, 3.6, 1.5
width_nm, temperature = 8.0, 300.0
momentum_energy_eV = 12.0      # 2 |e.p|^2 / m0 for one spin channel
spin_factor = 2
hole_wall_meV, heavy_z, light_z = 150.0, 0.35, 0.09
fwhm_cold_meV, fwhm_warm_meV = 1.0, 7.0

mu = mass_ratio * m0
bohr = 4 * np.pi * eps0 * eps_r * hbar**2 / (mu * q_e**2)
rydberg = hbar**2 / (2 * mu * bohr**2)
ry_meV = rydberg / meV
width = width_nm * 1e-9 / bohr


def sommerfeld(energy):
    return 2 / (1 + np.exp(-2 * np.pi / np.sqrt(energy)))


def gaussian(x, sigma):
    return np.exp(-x**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))


# --- Free absorbance: formula against explicit time evolution of box states ---
p_squared = m0 * momentum_energy_eV * q_e / 2


def free_absorbance(photon_energy):
    return (spin_factor * q_e**2 * p_squared * mu
            / (2 * index * eps0 * c * m0**2 * hbar * photon_energy))


def absorbance_from_dynamics(excess):
    photon = gap_eV * q_e + excess
    omega = photon / hbar
    intensity, duration, side = 1e4, 5e-12, 10e-6
    vector_potential = np.sqrt(2 * intensity / (index * eps0 * c)) / omega
    coupling = q_e * vector_potential * np.sqrt(p_squared) / (2 * m0)
    n_max = int(np.sqrt(4 * mu * excess) / hbar * side / (2 * np.pi)) + 1
    n = np.arange(-n_max, n_max + 1)
    pair = (hbar * 2 * np.pi / side)**2 * (n[:, None]**2 + n[None, :]**2) / (2 * mu)
    detuning = pair[pair < 2 * excess] - excess
    rabi = np.sqrt(4 * coupling**2 + detuning**2)
    probability = (2 * coupling / rabi * np.sin(rabi * duration / (2 * hbar)))**2
    return (spin_factor * photon * probability.sum()
            / (duration * side**2 * intensity))


drive = 50 * meV
step_dynamic = absorbance_from_dynamics(drive)
step_formula = free_absorbance(gap_eV * q_e + drive)
# tolerance covers finite duration and the discreteness of the box states
assert abs(step_dynamic / step_formula - 1) < 0.02


# --- Diagonalization in functions exp(-lam r) L_n(2 lam r), all equal to 1 at r=0 ---
def laguerre_matrices(size, lam):
    n = np.arange(size)
    x = np.diag(2.0 * n + 1) - np.diag(n[1:], 1) - np.diag(n[1:], -1)
    return np.diag(n + 0.5) - x / 4, x / (4 * lam**2)


def spectrum(attraction, size=600, lam=1.0):
    kinetic, overlap = laguerre_matrices(size, lam)
    levels, vectors = eigh(kinetic - attraction / (2 * lam) * np.eye(size), overlap)
    return levels, 2 * vectors.sum(axis=0)**2


levels, strengths = spectrum(2.0)
free_levels, free_strengths = spectrum(0.0)
nu = np.arange(12) + 0.5
assert np.allclose(levels[:12], -1 / nu**2, rtol=1e-5)
assert np.allclose(strengths[:12], 4 / nu**3, rtol=1e-4)
near, smooth = 0.5, 0.05
disc_coulomb = np.sum(strengths * gaussian(levels - near, smooth))
disc_free = np.sum(free_strengths * gaussian(free_levels - near, smooth))
assert abs(disc_free - 1) < 0.01
assert abs(disc_coulomb / disc_free - sommerfeld(near)) < 0.02
below_edge = strengths[10] / ((levels[11] - levels[9]) / 2)
assert abs(below_edge - 2) < 0.05


# --- Outward integration of the radial equation, r = s^2 ---
def outward(potential, energy, s_end):
    def slope(s, y):
        return [2 * y[1] / s, -2 * s**3 * (energy + potential(s * s)) * y[0]]
    sol = solve_ivp(slope, (1e-4, s_end), [1.0, 0.0], method="DOP853",
                    rtol=1e-9, atol=1e-11)
    return sol.y[0, -1], sol.y[1, -1]


def enhancement(potential, energy, s_end):
    wave, r_slope = outward(potential, energy, s_end)
    r = s_end**2
    v = potential(r)
    local_k = np.sqrt(energy + v + 1 / (4 * r**2))
    k_slope = (-v / r - 1 / (2 * r**3)) / (2 * local_k)
    f = np.sqrt(r) * wave
    f_slope = (wave / 2 + r_slope) / np.sqrt(r)
    flux = local_k * f**2 + (f_slope + k_slope * f / (2 * local_k))**2 / local_k
    return 2 / np.pi / flux


def coulomb(r):
    return 2 / r


for energy in (0.1, 1.0, 10.0, 30.0):
    assert abs(enhancement(coulomb, energy, 15.0) - sommerfeld(energy)) < 2e-3
edge_numeric = enhancement(coulomb, 0.0, 50.0)
assert abs(edge_numeric - 2) < 1e-3
assert abs(outward(coulomb, 0.0, 3.0)[0] - j0(np.sqrt(72.0))) < 1e-5
kummer = mp.e**(-9j) * mp.hyp1f1(mp.mpc(0.5, 1), 1, 18j)
assert abs(outward(coulomb, 1.0, 3.0)[0] - complex(kummer)) < 1e-5


# --- Gaussian broadening at the edge: bound lines plus continuum ---
def broadened_edge(sigma):
    n = np.arange(100000) + 0.5
    lines = np.sum(4 / n**3 * gaussian(1 / n**2, sigma))
    band = quad(lambda x: sommerfeld(x) * gaussian(x, sigma), 1e-12, 12 * sigma)[0]
    return lines + band


assert abs(broadened_edge(0.02) - 2) < 0.01
assert abs(np.sum(strengths * gaussian(levels, 0.2)) - broadened_edge(0.2)) < 0.02

# --- Finite well width: Coulomb attraction averaged over sin^2 densities ---
nodes, weights = np.polynomial.legendre.leggauss(60)
nodes, weights = (nodes + 1) / 2, weights / 2


def well_potential(r, d):
    r = np.asarray(r, dtype=float)
    span = np.arcsinh(d / r)
    t = r[..., None] * np.sinh(span[..., None] * nodes) / d
    density = ((1 - t) * (1 + 0.5 * np.cos(2 * np.pi * t))
               + 0.75 * np.sin(2 * np.pi * t) / np.pi) / d
    return 4 * span * (density @ weights)


z = (np.arange(400) + 0.5) / 400 * width
rho = 2 * np.sin(np.pi * z / width)**2 / 400
direct = rho @ (2 / np.sqrt(0.25 + (z[:, None] - z[None, :])**2)) @ rho
assert abs(well_potential(0.5, width) / direct - 1) < 1e-4


def ground_state(potential, size=30, lam=1.5):
    kinetic, overlap = laguerre_matrices(size, lam)
    x, w = np.polynomial.legendre.leggauss(400)
    s = (x + 1) / 2 * np.sqrt(60.0)
    r = s**2
    measure = w / 2 * np.sqrt(60.0) * 2 * s * r
    basis = np.array([eval_laguerre(n, 2 * lam * r) * np.exp(-lam * r)
                      for n in range(size)])
    attraction = (basis * (measure * potential(r))) @ basis.T
    energy, vectors = eigh(kinetic - attraction, overlap)
    return energy[0], 2 * vectors[:, 0].sum()**2


check_energy, check_strength = ground_state(coulomb)
assert abs(check_energy + 4) < 1e-5 and abs(check_strength - 32) < 1e-3
well_energy, well_strength = ground_state(lambda r: well_potential(r, width))
well_edge = enhancement(lambda r: float(well_potential(r, width)), 0.0, 50.0)
thin_edge = enhancement(lambda r: float(well_potential(r, 1e-4)), 0.0, 50.0)
assert abs(thin_edge - 2) < 0.01


# --- Hole confinement with finite walls, for the light-hole line ---
def hole_level(mass):
    d, wall, m = width_nm * 1e-9, hole_wall_meV * meV, mass * m0
    infinite = (np.pi * hbar / d)**2 / (2 * m)

    def mismatch(energy):
        k = np.sqrt(2 * m * energy) / hbar
        decay = np.sqrt(2 * m * (wall - energy)) / hbar
        return (k * np.tan(k * d / 2) - decay) * d
    top = min(wall, infinite) * (1 - 1e-9)
    return brentq(mismatch, 1e-6 * top, top, xtol=1e-30) / meV


def hole_level_grid(mass):
    h = 0.02
    x = (np.arange(2000) + 0.5) * h - 20
    hop = hbar**2 / (2 * mass * m0 * (h * 1e-9)**2) / meV
    wall = np.where(abs(x) > width_nm / 2, hole_wall_meV, 0.0)
    return eigh_tridiagonal(2 * hop + wall, -hop * np.ones(1999),
                            eigvals_only=True, select="i", select_range=(0, 0))[0]


heavy, light = hole_level(heavy_z), hole_level(light_z)
for mass, value in ((heavy_z, heavy), (light_z, light)):
    assert abs(hole_level_grid(mass) / value - 1) < 0.01
light_line = light - heavy + well_energy * ry_meV

to_sigma = 1 / (2 * np.sqrt(2 * np.log(2)))
sigma_cold = fwhm_cold_meV * to_sigma / ry_meV
sigma_warm = fwhm_warm_meV * to_sigma / ry_meV
light_at_edge = well_strength / 3 * gaussian(light_line / ry_meV, sigma_warm)
half_width = fwhm_warm_meV / 2 / ry_meV
lorentz_tail = 32 * half_width / (np.pi * (16 + half_width**2))
window = brentq(lambda x: sommerfeld(x) - 1.98, 0.1, 10)
step = free_absorbance(gap_eV * q_e)

print(f"Reduced mass (rough input): {mass_ratio:.2f} m0")
print(f"Dielectric constant (rough input): {eps_r:.1f}")
print(f"Refractive index (rough input): {index:.1f}")
print(f"Gap (rough input): {gap_eV:.2f} eV")
print(f"Momentum energy 2|e.p|^2/m0 (rough input): {momentum_energy_eV:.1f} eV")
print(f"Spin factor: {spin_factor}")
print(f"Well width (input): {width_nm:.1f} nm")
print(f"Bohr length a: {bohr*1e9:.2f} nm")
print(f"Rydberg Ry: {ry_meV:.3f} meV")
print(f"Ideal 2D binding energy: {-levels[0]*ry_meV:.2f} meV")
print(f"Second line below edge: {-levels[1]*ry_meV:.2f} meV")
print(f"Lowest line strength / step: {strengths[0]*ry_meV:.1f} meV")
print(f"Free step absorbance at gap: {100*step:.3f} %")
print(f"Absorbance just above edge, attraction on: {200*step:.3f} %")
print(f"Free absorbance 50 meV above gap, formula: {100*step_formula:.3f} %")
print(f"Same from time evolution: {100*step_dynamic:.3f} %")
print(f"Edge factor from zero-energy wave: {edge_numeric:.5f}")
for e_meV in (1.0, 5.0, 10.0, 50.0, 100.0):
    print(f"S at {e_meV:.0f} meV above edge: {sommerfeld(e_meV/ry_meV):.5f}")
print(f"S within 1% of 2 up to: {window*ry_meV:.2f} meV")
print(f"Diagonalization, continuum ratio at E=0.5 Ry: {disc_coulomb/disc_free:.4f}")
print(f"Strength/spacing below edge, n=10: {below_edge:.4f} steps")
print(f"Cold linewidth FWHM (rough input): {fwhm_cold_meV:.1f} meV")
print(f"Warm linewidth FWHM (rough input): {fwhm_warm_meV:.1f} meV")
print(f"Gaussian-broadened edge, cold: {broadened_edge(sigma_cold):.4f} steps")
print(f"Gaussian-broadened edge, warm: {broadened_edge(sigma_warm):.4f} steps")
print(f"Lorentzian tail of lowest line, warm: {lorentz_tail:.3f} steps")
print(f"Finite width: binding energy: {-well_energy*ry_meV:.2f} meV")
print(f"Finite width: line strength / step: {well_strength*ry_meV:.1f} meV")
print(f"Finite width: edge factor: {well_edge:.4f}")
print(f"Hole wall height (rough input): {hole_wall_meV:.0f} meV")
print(f"Heavy-hole mass along z (rough input): {heavy_z:.2f} m0")
print(f"Light-hole mass along z (rough input): {light_z:.2f} m0")
print(f"Heavy-hole confinement: {heavy:.2f} meV")
print(f"Light-hole confinement: {light:.2f} meV")
print(f"Light-hole line minus heavy-hole edge: {light_line:.2f} meV")
print(f"Light-hole line at that edge, warm: {light_at_edge:.2f} steps")
print(f"Field scale Ry/(e a): {rydberg/(q_e*bohr)*1e-8:.5f} MV/cm")
print(f"Density scale 1/(pi a^2): {1e-4/(np.pi*bohr**2):.2e} cm^-2")
print(f"Temperature (input): {temperature:.0f} K")
print(f"Thermal energy: {const.k*temperature/meV:.2f} meV")
print(f"1% range / gap (leaves out heavy-light hole mixing): {window*ry_meV/gap_eV/10:.2f} %")
print("OK")
```

It prints:

```
Reduced mass (rough input): 0.06 m0
Dielectric constant (rough input): 13.0
Refractive index (rough input): 3.6
Gap (rough input): 1.50 eV
Momentum energy 2|e.p|^2/m0 (rough input): 12.0 eV
Spin factor: 2
Well width (input): 8.0 nm
Bohr length a: 11.47 nm
Rydberg Ry: 4.830 meV
Ideal 2D binding energy: 19.32 meV
Second line below edge: 2.15 meV
Lowest line strength / step: 154.6 meV
Free step absorbance at gap: 0.611 %
Absorbance just above edge, attraction on: 1.223 %
Free absorbance 50 meV above gap, formula: 0.592 %
Same from time evolution: 0.591 %
Edge factor from zero-energy wave: 2.00000
S at 1 meV above edge: 2.00000
S at 5 meV above edge: 1.99585
S at 10 meV above edge: 1.97494
S at 50 meV above edge: 1.75153
S at 100 meV above edge: 1.59828
S within 1% of 2 up to: 9.03 meV
Diagonalization, continuum ratio at E=0.5 Ry: 1.9993
Strength/spacing below edge, n=10: 1.9639 steps
Cold linewidth FWHM (rough input): 1.0 meV
Warm linewidth FWHM (rough input): 7.0 meV
Gaussian-broadened edge, cold: 2.0151 steps
Gaussian-broadened edge, warm: 1.8914 steps
Lorentzian tail of lowest line, warm: 0.447 steps
Finite width: binding energy: 11.50 meV
Finite width: line strength / step: 49.8 meV
Finite width: edge factor: 1.3854
Hole wall height (rough input): 150 meV
Heavy-hole mass along z (rough input): 0.35 m0
Light-hole mass along z (rough input): 0.09 m0
Heavy-hole confinement: 11.36 meV
Light-hole confinement: 31.64 meV
Light-hole line minus heavy-hole edge: 8.79 meV
Light-hole line at that edge, warm: 0.03 steps
Field scale Ry/(e a): 0.00421 MV/cm
Density scale 1/(pi a^2): 2.42e+11 cm^-2
Temperature (input): 300 K
Thermal energy: 25.85 meV
1% range / gap (leaves out heavy-light hole mixing): 0.60 %
OK
```
